PATH DEPENDENCE OF ENERGY DECOMPOSITION TERMS

1. Statement

The energy of forming a complex from its fragments is written as the sum of a preparation, an electrostatic, a Pauli and an orbital term,

ΔE = ΔE_prep + ΔE_elstat + ΔE_Pauli + ΔE_orb = ΔE_prep + ΔE_int.   (1)

The last three terms make up the interaction energy ΔE_int, and contributions that favour binding are negative. A path is a choice of the reference states of the fragments, of the order in which the fragments are joined, and of the order in which the variational parameters are released. A state function is a quantity fixed by the initial and final states. The symbol δ denotes the value on a new path minus the value on the original one. Under the premises P1–P5 below, the following results hold.

(a) The sum ΔE is a state function. The separate terms depend on the intermediate states of the path.

(b) If neutral reference fragments A and B are replaced by the ions A⁺ and B⁻, with the same initial and final states, then

δΔE_int = −(IP_A − EA_B),   δΔE_prep = +(IP_A − EA_B).   (2)

Here IP_A is the vertical ionisation energy of A and EA_B the vertical electron affinity of B. If a reference fragment is promoted to another state of the same charge, the promotion energy takes the place of IP_A − EA_B.

(c) If two parameters x and y are released one after the other, the step that comes second receives a cross term Γ in addition to the energy it would yield alone. Swapping the steps moves Γ from one to the other. For a quadratic energy with gradient components g_x, g_y and a positive definite Hessian with elements H_xx, H_yy, H_xy,

Γ = g_x g_y H_xy/(H_xx H_yy) + η² Δ(x,y),   η² = H_xy²/(H_xx H_yy),   (3)

where Δ(x,y) is the energy change when both parameters relax together.

(d) In the model of three polarisable fragments defined in Section 6, relaxing a pair before the third fragment is added transfers energy between the orbital term and the electrostatic and Pauli terms, by the amounts in equation (20). In the water trimer model of Section 7, each of the four terms of (1) takes different values on different paths between the same end states.

2. Premises and definitions

P1. The nuclei are clamped. The energy of a normalised wave function is the expectation value of the non-relativistic Hamiltonian Ĥ, nuclear repulsion included.

P2. All paths share their end states. The initial state consists of the separated fragments in their ground states and at their equilibrium geometries. The final state is the complex at a given geometry, with the wave function of lowest energy in a given set of trial functions.

P3. Each fragment F is assigned a normalised reference wave function Ψ_F at the geometry it has in the complex. This function need not be the ground state, and it need not carry the charge of the initial fragment, but the reference fragments together contain as many electrons as the complex. The antisymmetrised product of the Ψ_F does not vanish and, once normalised, belongs to the set of trial functions.

These premises define five energies. E₀ is the energy of the initial state. E₁ is the sum of the energies of the separate reference fragments.

E₂ is the expectation value of Ĥ for the simple product of the Ψ_F, with the fragments in their places in the complex. For this product, Ĥ splits into the fragment Hamiltonians and the Coulomb interactions between particles of different fragments. The first part gives E₁. In the second part the probability distribution factorises into those of the fragments, so that

E₂ = E₁ + U,   U = Σ_(F<G) ∫∫ ρ_F(r) ρ_G(r′) / (4πε₀|r − r′|) d³r d³r′,   (4)

where ρ_F is the charge density of the nuclei and electrons of reference fragment F.

E₃ is the energy of the normalised antisymmetrised product, which is called the frozen state. E₄ is the energy of the final state. The four terms are the successive differences

ΔE_prep = E₁ − E₀,
ΔE_elstat = E₂ − E₁ = U,
ΔE_Pauli = E₃ − E₂,
ΔE_orb = E₄ − E₃.   (5)

In this convention the Pauli term contains the whole effect of antisymmetrisation, exchange between the fragments included. The frozen state is one of the trial functions over which E₄ is the minimum, so ΔE_orb ≤ 0.

3. The sum is a state function

When the four lines of (5) are added, E₁, E₂ and E₃ each occur once with either sign and cancel:

ΔE = E₄ − E₀,   ΔE_int = E₄ − E₁.   (6)

By P2, E₀ and E₄ are common to all paths, and therefore so is ΔE.

The intermediate energies are not fixed by P2. Taking the difference of (5) between two paths, with δE₀ = δE₄ = 0, gives

δΔE_prep = δE₁,
δΔE_elstat = δU,
δΔE_Pauli = δE₃ − δE₁ − δU,
δΔE_orb = −δE₃.   (7)

The four changes add up to zero. Each is built from the energies, the charge densities or the frozen state of the reference fragments, all of which belong to the path.

An assembly in several steps is treated by applying (5) to each step. The product of an earlier step counts as one fragment in the next, and each step takes as its E₀ the energy at which the preceding step ended. A fragment that takes no part in a step adds the same constant to all five energies of that step and drops out of (5). Each term of the whole path is defined as the sum of that term over the steps. The energies of the intermediate products then cancel in the total, just as E₁, E₂ and E₃ do within a step, and the total is again the final energy minus the initial energy. This proves (a).

4. Change of the reference fragments

Let E(A), E(B), E(A⁺) and E(B⁻) be the energies of the neutral and ionic reference fragments, all at the geometries that A and B have in the complex. The vertical ionisation energy and electron affinity are defined by

IP_A = E(A⁺) − E(A),   EA_B = E(B) − E(B⁻).   (8)

With the neutral reference E₁ = E(A) + E(B), and with the ionic reference E₁ = E(A⁺) + E(B⁻). The difference is

δE₁ = [E(A⁺) − E(A)] − [E(B) − E(B⁻)] = IP_A − EA_B.

By (7) the preparation term rises by δE₁. By (6) the interaction energy falls by δE₁, because E₄ is unchanged. These two statements are equation (2).

For a promotion, let A* be the new reference state of A and put E_prom = E(A*) − E(A). Then δE₁ = E_prom, and the same two steps give

δΔE_int = −E_prom,   δΔE_prep = +E_prom.   (9)

This proves (b).

It follows that, for IP_A > EA_B, the ionic reference gives the more negative interaction energy for one and the same complex. Suppose also that E₄ tends to E(A) + E(B) when the fragments are pulled apart at fixed internal geometry. The interaction energy then tends to zero with the neutral reference and to −(IP_A − EA_B) with the ionic one.

5. Order of two relaxation steps

The orbital term is subdivided by releasing the parameters of the trial function in stages. Two further premises specify the stages.

P4. The real parameters x and y vanish in the frozen state. The energy measured from that state is the quadratic function

W(x,y) = g_x x + g_y y + ½H_xx x² + H_xy x y + ½H_yy y²,   (10)

with H_xx > 0 and H_xx H_yy > H_xy². Thus the g are first derivatives and the H are second derivatives of the energy at the frozen state.

P5. A parameter that has been released stays free in all later steps. Any parameters other than x and y are released afterwards, in a last step common to both orders.

Let Δ(x) be the minimum of W over x at y = 0, let Δ(y) be the minimum over y at x = 0, and let Δ(x,y) be the minimum over both. If x is released first, its step is assigned Δ(x), and the step of y is assigned the remainder Δ(y|x) = Δ(x,y) − Δ(x). In the opposite order the two steps are assigned Δ(y) and Δ(x|y) = Δ(x,y) − Δ(y). Define the cross term by

Γ = Δ(x,y) − Δ(x) − Δ(y).   (11)

Substitution into the two remainders gives

Δ(y|x) = Δ(y) + Γ,   Δ(x|y) = Δ(x) + Γ.   (12)

Both orders have the total Δ(x,y), and in both the second step carries Γ. Equations (11) and (12) use the existence of the three minima and make no use of the quadratic form of W.

To evaluate Γ for the function (10), introduce the scaled quantities

u = x√H_xx,   v = y√H_yy,
a = g_x/√H_xx,   b = g_y/√H_yy,   η = H_xy/√(H_xx H_yy).

By P4, η² < 1. The energy becomes

W = au + bv + ½u² + ηuv + ½v².   (13)

At v = 0 the minimum lies at u = −a, and at u = 0 it lies at v = −b. Hence

Δ(x) = −a²/2 = −g_x²/(2H_xx),   Δ(y) = −b²/2 = −g_y²/(2H_yy).   (14)

For the joint minimum, complete the square in u:

W = ½(u + a + ηv)² − ½a² + (b − ηa)v + ½(1 − η²)v².

For any v the first term is smallest, namely zero, at u = −a − ηv. The last two terms form a parabola in v that opens upwards, with its minimum at v = −(b − ηa)/(1 − η²). Its value there is the energy of the second step, and adding Δ(x) gives the joint minimum:

Δ(y|x) = −(b − ηa)²/[2(1 − η²)],
Δ(x,y) = −(a² + b² − 2ηab)/[2(1 − η²)].   (15)

The first relaxation thus acts on the second in two ways: it changes the scaled gradient from b to b − ηa, and it changes the scaled curvature from 1 to 1 − η².

Inserting (14) and (15) into (11) and using the common denominator gives

Γ = [2ηab − η²(a² + b²)]/[2(1 − η²)].

Subtraction of ηab from both sides leaves

Γ − ηab = −η²(a² + b² − 2ηab)/[2(1 − η²)] = η² Δ(x,y).

Since ηab = g_x g_y H_xy/(H_xx H_yy), this is equation (3), and (c) is proved.

The first term of (3) is linear in H_xy. It equals H_xy x₁y₁, the coupling term of (10) evaluated at the separately relaxed values x₁ = −g_x/H_xx and y₁ = −g_y/H_yy, and it can have either sign. The second term starts at second order in H_xy and is not positive, because Δ(x,y) ≤ W(0,0) = 0. For H_xy = 0 both terms vanish, and the energies of the steps do not depend on their order.

The role of P5 is seen by holding x fixed during the second step. With u = −a, equation (13) reads W = −½a² + (b − ηa)v + ½v², and its minimum is −½a² − ½(b − ηa)². The opposite order ends at −½b² − ½(a − ηb)². The first end point minus the second is ½η²(b² − a²). Without P5, therefore, the two orders end at different energies unless η = 0 or a² = b², and even their totals differ.

6. Order of assembly of three fragments

The model consists of three rigid fragments A, B and C at fixed positions. Each has one dimensionless relaxation coordinate x_i, which scales its dipole moment by the factor 1 + x_i and vanishes in the free fragment. With the free fragments as the zero, the energy is taken to be

E(x) = ½k(x_A² + x_B² + x_C²) + Σ_(i<j) (V_ij + P_ij),
V_ij = −w_ij (1 + x_i)(1 + x_j),
P_ij = p_ij [1 + λ(x_i + x_j)].   (16)

In this section x stands for the column of the three coordinates. The constant k is the stiffness of a fragment, V_ij is the electrostatic energy of a pair and P_ij is its Pauli repulsion. The w_ij and p_ij are positive, and λ measures how the repulsion responds to polarisation.

The definitions (5) are carried over to the model as follows. The electrostatic term of a step is the sum of the V_ij that the step switches on, evaluated at the coordinates of its reference fragments. The Pauli term is the corresponding sum of the P_ij. The orbital term is the change of energy when the coordinates then relax.

Expanding (16) and writing f_ij = w_ij − λp_ij gives

E(x) = E(0) + gᵀx + ½xᵀHx,
g_i = −Σ_(j≠i) f_ij,   H_ii = k,   H_ij = −w_ij for i ≠ j.   (17)

It is required that k exceed the sum of the two w_ij in each row of H. By Gershgorin's theorem all eigenvalues of the symmetric matrix H are then positive. The energy has a single minimum, where its gradient g + Hx vanishes, at x* = −H⁻¹g. This minimum is the final state of every path.

Direct path. The three free fragments are joined in one step, with the frozen state at x = 0. No preparation is needed, and the other terms, marked with a superscript zero, are

ΔE⁰_elstat = −Σ_(i<j) w_ij,
ΔE⁰_Pauli = Σ_(i<j) p_ij,
ΔE⁰_orb = E(x*) − E(0) = −½gᵀH⁻¹g.   (18)

Pair-first path (ij)m. Fragments i and j are joined first, at the positions they have in the trimer, and the third fragment m is added afterwards. The first step has the electrostatic term −w_ij and the Pauli term p_ij. The energy of the pair is symmetric in x_i and x_j and has a single minimum, which must therefore lie at a common value x_i = x_j = s. Along this line the energy measured from the frozen pair is (k − w_ij)s² − 2f_ij s. Minimising it gives the relaxed coordinate and the orbital term of the first step,

s_ij = f_ij/(k − w_ij),   Δ_ij = −f_ij²/(k − w_ij).   (19)

In the second step the reference fragments are the relaxed pair and the free fragment m, so there is again no preparation. The frozen state has x_i = x_j = s_ij and x_m = 0. By (16), the two new contacts contribute the electrostatic term −(w_im + w_jm)(1 + s_ij) and the Pauli term (p_im + p_jm)(1 + λs_ij).

The energy of this frozen state is that of the relaxed pair plus these two contributions, which is E(0) + Δ_ij − s_ij(f_im + f_jm). Relaxation from there to E(x*) gives the second orbital term, ΔE⁰_orb − Δ_ij + s_ij(f_im + f_jm). Adding the two steps and subtracting (18) yields

δΔE_elstat = −s_ij (w_im + w_jm),
δΔE_Pauli = +λ s_ij (p_im + p_jm),
δΔE_orb = +s_ij (f_im + f_jm).   (20)

The three shifts cancel because f = w − λp for each pair. The first two are the interaction of fragment m with the polarisation already present in the pair. On the direct path that polarisation arises during the relaxation, and its energy is counted in the orbital term. On the pair-first path it belongs to a reference fragment, and its interaction with m is counted as electrostatic and Pauli energy. This proves the first part of (d).

Pre-polarised path. Each free fragment is first promoted to its final coordinate x_i*, and the three are then joined in one step. The frozen state is already the minimum, so

ΔE_prep = ½k Σ_i (x_i*)²,   ΔE_elstat = Σ_(i<j) V_ij(x*),
ΔE_Pauli = Σ_(i<j) P_ij(x*),   ΔE_orb = 0.   (21)

By (16) these terms add up to E(x*). The preparation term is a promotion energy in the sense of (9), and the interaction energy is lower than on the direct path by that amount.

7. Numerical illustration: a model water trimer

Each water molecule is represented by a point dipole μ(1 + x_i) with a fixed axis and a polarisability volume α_v along that axis. All parameters are assumed, and the results are those of the model. The assumed values are:

dipole moment μ = 1.9 D;
polarisability volume α_v = 1.5 Å³;
sides of a distorted ring R_AB = 2.8 Å, R_BC = 3.0 Å and R_CA = 3.3 Å;
repulsion p_ij = p₀ exp[−(R_ij − R_AB)/d], with p₀ = 6 kJ/mol and d = 0.3 Å;
response of the repulsion λ = 0.5.

An induced dipole μx_i costs the energy (μx_i)²/(8πε₀α_v). Comparison with (16) gives k = μ²/(4πε₀α_v), which on a molar basis is 144.9 kJ/mol.

The dipoles are taken to be tangent to the circle through the three sites and to point in the same sense around it. Let γ_m be the angle of the triangle at the site opposite the side ij, obtained from the law of cosines. By the inscribed angle theorem, the axes of dipoles i and j make the angle 2γ_m with each other, and each makes the angle γ_m with the line joining them. The orientation factor of the dipole–dipole energy is therefore cos 2γ_m − 3cos²γ_m = −(1 + cos²γ_m), so that

w_ij = μ²(1 + cos²γ_m)/(4πε₀R_ij³).   (22)

The pair quantities follow from (22) and (19). Energies are in kJ/mol, and s is a pure number.

Pair     w        p        f        s
AB     13.57     6.00     10.57     0.0805
BC     10.28     3.08     8.74     0.0649
CA     6.81     1.13     6.24     0.0452

The stiffness exceeds the sum of any two w, so the minimum exists. It lies at x_A* = 0.136, x_B* = 0.155 and x_C* = 0.121. Equations (18), (20) and (21) give the following terms in kJ/mol, each entry being rounded separately.

Path              prep     elstat     Pauli     orb      sum
direct            0       -30.66     10.21     -3.54     -23.99
(AB)C             0       -32.04     10.38     -2.34     -23.99
(BC)A             0       -31.99     10.45     -2.45     -23.99
(CA)B             0       -31.74     10.42     -2.67     -23.99
pre-polarised     4.13    -39.78     11.66     0        -23.99

The sum is the same on all five paths, while each of the four terms varies, which proves the second part of (d). Every pair-first path has a more negative electrostatic term, a larger Pauli term and a less negative orbital term than the direct path. Forming AB first reduces the magnitude of the orbital term by 34 percent, and forming CA first reduces it by 25 percent. On the pre-polarised path the interaction energy is -28.12 kJ/mol, lower than on the direct path by the promotion energy of 4.13 kJ/mol.

The orbital term of the direct path is now subdivided as in Section 5, with x = x_A and y = x_B, and with x_C released last. By (17), g_x = -16.81 kJ/mol, g_y = -19.32 kJ/mol, H_xx = H_yy = k and H_xy = −w_AB. The two terms of (3) are -0.210 kJ/mol and -0.022 kJ/mol, so that Γ = -0.232 kJ/mol. Equations (12) and (14) give the shares of A and B, and the share of C is ΔE⁰_orb − Δ(x,y). In kJ/mol they are:

Order of release     share of A     share of B     share of C     ΔE_orb
A, B, C              -0.975         -1.519         -1.048         -3.542
B, A, C              -1.207         -1.287         -1.048         -3.542

Swapping the first two steps moves the cross term of -0.232 kJ/mol from the share of molecule B to the share of molecule A and leaves the orbital term unchanged.